# The leading high-temperature quantum correction to the harmonic heat capacity

Q: A solid's heat capacity depends on its phonon spectrum. I am told that the first quantum correction at high temperature can be found without knowing a single phonon frequency. I doubt it. What is being assumed?

A: There are $N$ atoms with masses $m_i$ and small displacements $u_{i\alpha}$, where $\alpha=x,y,z$, about a stable equilibrium at fixed volume. The potential energy is kept to second order:

$$V=\tfrac12\sum_{i\alpha,j\beta}\Phi_{i\alpha,j\beta}\,u_{i\alpha}u_{j\beta}.$$

With $w_{i\alpha}=\sqrt{m_i}\,u_{i\alpha}$, the kinetic energy becomes $\tfrac12\sum\dot w_{i\alpha}^2$, and the potential energy contains the mass-weighted matrix

$$D_{i\alpha,j\beta}=\frac{\Phi_{i\alpha,j\beta}}{\sqrt{m_im_j}}.$$

This matrix is real and symmetric, so an orthogonal change of coordinates diagonalizes it. Its eigenvalues are the squared frequencies $\omega_s^2$, and the solid is a set of $3N$ independent oscillators. I assume $\omega_s^2\ge0$.

Q: Then you already need the frequencies. Worse, each oscillator has a zero-point energy $\hbar\omega/2$. The sum of $\omega_s$ is a sum of square roots of eigenvalues, which cannot be read off the matrix elements.

A: At high temperature that term cancels. Let $x=\hbar\omega/kT$. The mean energy of one oscillator is

$$U_\omega=\hbar\omega\left[\frac12+\frac1{e^x-1}\right]
=\frac{\hbar\omega}{2}\,\frac{e^x+1}{e^x-1}
=\frac{\hbar\omega}{2}\coth\frac x2 .$$

Changing the sign of $\omega$ changes the sign of both factors, so $U_\omega$ is even in $\omega$. In its expansion for small $x$ the thermal part contributes $-\hbar\omega/2$, which removes the zero-point energy. What remains are powers of $\omega^2$, the eigenvalue itself.

Q: Show me the heat capacity, not just its symmetry.

A: At fixed volume the frequencies are fixed, so $dx/dT=-x/T$. Differentiating the first form of $U_\omega$ gives

$$\frac{dU_\omega}{dT}=\hbar\omega\left[-\frac{e^x}{(e^x-1)^2}\right]\left(-\frac xT\right)=k\,\frac{x^2e^x}{(e^x-1)^2}.$$

Dividing numerator and denominator by $e^x$ turns the denominator into $(e^{x/2}-e^{-x/2})^2=4\sinh^2(x/2)$. Therefore

$$C_V=k\sum_s c(x_s),\qquad c(x)=\frac{(x/2)^2}{\sinh^2(x/2)}.$$

As $x\to0$, $c\to1$, and each oscillator has its classical heat capacity $k$.

Q: You will now expand in $x$. But a Taylor series has a limited radius of convergence, and a solid has many frequencies. How do I know what was thrown away?

A: One can obtain the first correction together with a bound that holds for every $x$. Start from the product

$$\sinh y=y\prod_{n=1}^{\infty}\left(1+\frac{y^2}{n^2\pi^2}\right).$$

Take the logarithm and differentiate once:

$$\coth y=\frac1y+\sum_{n\ge1}\frac{2y}{y^2+n^2\pi^2}.$$

Differentiate again, using $d\coth y/dy=-1/\sinh^2y$, and reverse the sign:

$$\frac1{\sinh^2y}=\frac1{y^2}+2\sum_{n\ge1}\frac{y^2-n^2\pi^2}{(y^2+n^2\pi^2)^2}.$$

Now set $y=x/2$, multiply by $y^2$, and define $u_n=y^2/(n^2\pi^2)=x^2/(4\pi^2n^2)$. Dividing numerator and denominator of each term by $n^4\pi^4$ gives

$$c(x)=1+2\sum_{n\ge1}\frac{u_n(u_n-1)}{(1+u_n)^2}.$$

To isolate the part linear in $u$, add $u$ to one term:

$$\frac{u(u-1)}{(1+u)^2}+u=\frac{u\,[u-1+1+2u+u^2]}{(1+u)^2}=\frac{u^2(u+3)}{(1+u)^2}.$$

For $u\ge0$ the right side is not negative. It is also at most $3u^2$, because $u+3\le3(1+u)^2=3+6u+3u^2$. The linear part sums to

$$-2\sum_n u_n=-\frac{2x^2}{4\pi^2}\,\frac{\pi^2}{6}=-\frac{x^2}{12},$$

and the upper bound on the rest sums to

$$6\sum_n u_n^2=\frac{6x^4}{16\pi^4}\,\frac{\pi^4}{90}=\frac{x^4}{240}.$$

Hence, for every real $x$,

$$0\le c(x)-1+\frac{x^2}{12}\le\frac{x^4}{240}.$$

For small $u$ the remainder in each term approaches $3u^2$, so $x^4/240$ is also the next term of the expansion.

Q: So the correction contains $\sum_s\omega_s^2$. You still have to find the modes before you can add their squares.

A: The sum of the eigenvalues of a matrix is its trace. If $D=E\Lambda E^{T}$, with $E$ orthogonal and $\Lambda$ diagonal, then

$$\mathrm{Tr}\,D=\mathrm{Tr}(E\Lambda E^T)=\mathrm{Tr}(\Lambda E^TE)=\mathrm{Tr}\,\Lambda=\sum_s\omega_s^2 .$$

The same argument applied to $D^2=E\Lambda^2E^T$ gives $\sum_s\omega_s^4=\mathrm{Tr}\,D^2$. Summing the inequality over the modes yields

$$C_V=k\left[3N-\frac{\hbar^2}{12k^2T^2}\,\mathrm{Tr}\,D\right]+r,
\qquad 0\le r\le\frac{k\hbar^4}{240k^4T^4}\,\mathrm{Tr}\,D^2,$$

with

$$\mathrm{Tr}\,D=\sum_i\frac1{m_i}\sum_\alpha\Phi_{i\alpha,i\alpha}.$$

Only diagonal force constants enter the leading correction. The next term contains $\mathrm{Tr}\,D^2=\sum\Phi_{i\alpha,j\beta}^2/(m_im_j)$. That involves the coupling between atoms, though still no diagonalization.

Q: What is a diagonal force constant physically? The atoms are coupled, and you seem to have dropped the coupling.

A: Hold every atom fixed except atom $i$, and move it by $u$ along $\alpha$. The energy is $\tfrac12\Phi_{i\alpha,i\alpha}u^2$, so the diagonal element is the stiffness that this atom feels in the cage of its neighbours. The bonds to the neighbours create that stiffness. What does not matter at this order is how the motions of different atoms combine into waves.

For a spring of constant $\kappa$ that is unstretched at equilibrium and lies along the unit vector $\mathbf n$, moving one end costs $\tfrac12\kappa(\mathbf n\cdot\mathbf u)^2$. The curvatures along the three axes add to $\kappa(n_x^2+n_y^2+n_z^2)=\kappa$. The stiffness summed over axes is thus the sum of the spring constants attached to the atom.

Q: In a crystal the dynamical matrix depends on the wavevector. Can I take its trace at the zone centre?

A: In general, no. For atoms $i,j$ in a cell and lattice vectors $\mathbf R$,

$$D_{i\alpha,j\beta}(\mathbf q)=\frac1{\sqrt{m_im_j}}\sum_{\mathbf R}\Phi_{i\alpha,j\beta}(\mathbf R)\,e^{i\mathbf q\cdot\mathbf R}.$$

The heat capacity per cell is an average over the Brillouin zone. The average of $e^{i\mathbf q\cdot\mathbf R}$ is one for $\mathbf R=0$ and zero for every other lattice vector. Therefore

$$\langle\mathrm{Tr}\,D(\mathbf q)\rangle=\sum_{i\in\text{cell}}\frac1{m_i}\sum_\alpha\Phi_{i\alpha,i\alpha}(0).$$

One atom in one cell is moved. At $\mathbf q=0$ its copies in all other cells move with it, and springs between copies are not stretched. From here on $\mathrm{Tr}\,D$ means this average per cell. With $n$ atoms in the cell, the leading result per mole of cells is

$$C_V\simeq3nR\left[1-\left(\frac{T_0}{T}\right)^2\right],\qquad
T_0^2=\frac{\hbar^2\,\mathrm{Tr}\,D}{36\,n\,k^2}.$$

Q: Give me a case with numbers, relevant to a hafnia memory capacitor.

A: Take a spring model of HfO₂ in the fluorite arrangement, of which the ferroelectric phase is a distortion. The lattice constant is 5.1 Å and the masses are 178.5 u for Hf and 16.0 u for O. The springs are 7.5 eV/Å² for nearest Hf–O pairs, and 1.0 eV/Å² each for nearest O–O and Hf–Hf pairs. These are round model values.

Each Hf has 8 O and 12 Hf neighbours, and each O has 4 Hf and 6 O neighbours. The stiffnesses summed over axes are

$$K_{\rm Hf}=8(7.5)+12(1.0)=72,\qquad K_{\rm O}=4(7.5)+6(1.0)=36\ \text{eV/Å}^2 .$$

A stiffness-to-mass ratio of 1 eV/(Å² u) corresponds to $(\hbar\omega)^2=4180.16$ meV², so

$$\hbar^2\mathrm{Tr}\,D=4180.16\left(\frac{72}{178.5}+2\,\frac{36}{16.0}\right)=20497\ \text{meV}^2 .$$

Diagonalizing the dynamical matrix on a mesh of wavevectors and averaging $\sum(\hbar\omega)^2$ gives the same 20497 meV². The zone centre alone gives 20216 meV². The missing 281 meV² is $4180.16\times12/178.5$, the share of the twelve Hf–Hf springs, which are the only springs here that join copies of the same atom.

With $n=3$, the trace gives $T_0=159.9$ K. At 800 K, a temperature in the range of a crystallization anneal, the reduction is

$$9R\left(\frac{T_0}{T}\right)^2=74.83\times(0.1999)^2=2.99\ \text{J/(mol K)},$$

about 4.0% of the classical value. The leading heat capacity is 71.84 J/(mol K). Division by the molar volume, 19.97 cm³/mol, gives 3.60 J/(cm³ K), or 3.67 µJ/(cm² K) for a film 10.2 nm thick.

Q: Which atoms are responsible?

A: Oxygen supplies 91.8% of the trace. An Hf atom is twice as stiffly held, but it is about eleven times heavier, and there are two O atoms for each Hf. Since the trace is a sum over atoms, this division is unambiguous at leading order, even though the phonons mix the two elements.

One may also replace the crystal by independent oscillators: three of 23.71 meV for Hf and six of 55.99 meV for the two O atoms. These are the energies of single atoms in fixed cages, not phonon energies, yet their squares add to the same trace.

Q: That agreement could be luck in one crystal. Change the spectrum and keep the trace.

A: Keep the structure, masses and Hf–Hf spring fixed. Raise the O–O spring to 2.50 eV/Å² and lower the Hf–O spring to 5.435 eV/Å². Then $K_{\rm Hf}=55.48$ and $K_{\rm O}=36.74$ eV/Å², and

$$\frac{55.48}{178.5}+2\,\frac{36.74}{16.0}=4.903,$$

as before. The highest phonon energy on the mesh moves from 63.3 to 68.2 meV. The full harmonic heat capacities nevertheless differ by only 0.005 J/(mol K) at 800 K. At 300 K the difference is 0.16 J/(mol K). The leading terms cancel in this comparison, so at high temperature the difference is governed by $\mathrm{Tr}\,D^2$ and falls as $T^{-4}$.

Q: How low in temperature may I go?

A: Compare the leading formula with the full harmonic sum for the first crystal, in J/(mol K):

| T (K) | full | leading | bound on error |
|---|---|---|---|
| 300 | 57.85 | 53.58 | 5.14 |
| 400 | 64.34 | 62.88 | 1.63 |
| 800 | 71.94 | 71.84 | 0.10 |

At 800 K the error is about 0.1 J/(mol K). At 300 K it is 4.3 J/(mol K), or 7% of the full value, so the leading formula is a poor choice for a device near room temperature. Adding the next term there means adding the bound itself: $53.58+5.14=58.72$ J/(mol K), which is 1.5% above the full value.

In the opposite limit the formula fails completely. It gives zero at $T=T_0$ and a negative value below, whereas the true $c(x)$ is positive and tends to $x^2e^{-x}$ for large $x$. The bound remains true there, but it is too wide to be useful. At low temperature the distribution of frequencies matters, and the trace cannot replace it.

Q: Hafnia is polar. Long-range electric forces split longitudinal from transverse optical phonons. Surely that spoils a local formula.

A: It need not. Suppose each ion has an isotropic effective charge $Z_ie$ and the electronic screening is an isotropic permittivity $\varepsilon_\infty$. A displacement creates the dipole $Z_ie\mathbf u_i$, and the dipole interaction gives, for $i\ne j$,

$$\Phi^{\rm dip}_{i\alpha,j\beta}=\frac{Z_iZ_je^2}{4\pi\varepsilon_0\varepsilon_\infty r^3}\left(\delta_{\alpha\beta}-3n_\alpha n_\beta\right),$$

where $r$ is the distance and $\mathbf n$ the direction between the ions. Its trace over directions is proportional to $3-3=0$. A rigid shift of the crystal produces no force, so the diagonal block is minus the sum of the pair blocks, and its trace vanishes too. Adding these forces with the springs held fixed leaves the leading correction unchanged, although individual phonons move.

The next term does change. For charges of $+5$ and $-2.5$ and $\varepsilon_\infty=5$, it shifts by about 0.014 J/(mol K) at 800 K. This is an estimate of size, since the stability of the crystal with these forces added was not examined. In the lower symmetry of the ferroelectric phase the effective charges are anisotropic tensors, and the vanishing of the trace is no longer guaranteed.

Q: What if the structure has a soft or unstable mode, as one might fear near a ferroelectric transition?

A: A soft but stable mode causes no difficulty within the harmonic model: its $\omega^2$ is small and it adds little to the trace. An unstable mode has $\omega^2<0$ and no harmonic heat capacity. The trace would still return a finite number, without any warning, so stability must be established separately.

A free rigid translation is another special case. It has kinetic energy but no potential energy, so it contributes $k/2$, not $k$. This changes the classical constant for a small free body; the trace is unaffected because $\omega=0$. In a large crystal the effect per atom vanishes.

Q: Suppose the phonons are stable. May I compare 71.84 J/(mol K) with a measurement on a real capacitor?

A: Only roughly. Hafnia films in such capacitors are commonly about 10 nm thick and are crystallized at several hundred degrees Celsius, so the thickness and the anneal temperature are representative. The spectrum is less so: the top of the model's spectrum, 63 meV, is well below the roughly 90 to 100 meV of real hafnia. A low top does not by itself show that the trace is too small, since the dipole forces discussed above move individual phonons at an unchanged trace, but it does show that the springs are not fitted to hafnia. The trace should be replaced by one from computed force constants of the actual phase. The reduction scales in proportion: a trace 30% larger, taken only as an example and not as an estimate for hafnia, would make it 3.9 instead of 3.0 J/(mol K).

Real films also break the assumption of fixed volume. For free expansion, with rough values $\alpha_V=1.8\times10^{-5}$ K⁻¹ for the volume expansion coefficient and $B=200$ GPa for the bulk modulus, thermodynamics gives

$$C_p-C_V=\alpha_V^2BV_mT=1.0\ \text{J/(mol K)}$$

at 800 K, where $V_m$ is the molar volume. That is about a third of the quantum reduction, with the opposite sign.

Q: And the harmonic approximation itself?

A: It can matter as much. As a trial, treat the six oxygen coordinates as independent oscillators, each atom in a fixed cage, and add $\lambda u^4$ to the energy of each coordinate, with $\lambda=10$ eV/Å⁴ and the harmonic stiffness held at 12 eV/Å². The quartic energy equals the harmonic energy $\tfrac12(12)u^2$ at $u^2=0.6$ Å², or $u\approx0.77$ Å. Treated classically, this changes the heat capacity by $-1.2$ J/(mol K) at 800 K. The value of $\lambda$ is a choice, not a property of hafnia, and a quartic term of the other sign, with a higher power keeping the energy bounded below, can push the other way. Cubic terms are left out of this trial, although the tetrahedral oxygen site allows one and thermal expansion requires them. In second order they lower the classical free energy in proportion to $T^2$, so they raise the heat capacity at the same order in $T$ at which a positive quartic term lowers it. The sign found in the trial therefore says nothing about the sign in hafnia.

Two smaller effects act on the trace. If all modes share a Grüneisen parameter $\gamma$, then $\omega\propto V^{-\gamma}$ and the trace varies as $V^{-2\gamma}$. With $\gamma=1.0$, obtained from $\alpha_VBV_m/C_V$, expansion between 300 and 800 K lowers it by 1.8%. Cutting an ideal, unrelaxed (001) film of 10.2 nm from the crystal removes bonds at its faces and lowers the trace by 1.2%. Each changes the heat capacity by less than 0.1 J/(mol K).

So at 800 K the trace determines the harmonic heat capacity of this model to about 0.1 J/(mol K), while free expansion shifts the value by about ten times as much. Anharmonicity did the same in the trial above, but its size in real hafnia is not determined by this model. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
lattice constant: 5.10 angstrom
masses Hf, O: 178.5, 16.0 u
spring HfO: 7.50 eV/angstrom^2
spring OO: 1.00 eV/angstrom^2
spring HfHf: 1.00 eV/angstrom^2
(hbar omega)^2 per eV/(angstrom^2 u): 4180.16 meV^2
Hf moved alone, stiffness per axis: 24.000 eV/angstrom^2
Hf moved alone, quantum energy: 23.71 meV
O moved alone, stiffness per axis: 12.000 eV/angstrom^2
O moved alone, quantum energy: 55.99 meV
hbar^2 Tr D per cell, single-atom moves: 20496.8 meV^2
hbar^2 Tr D per cell, phonon mesh: 20496.8 meV^2
hbar^2 Tr D at zone centre only: 20215.8 meV^2
oxygen share of the trace: 91.8 %
hbar^4 Tr D^2 per cell: 6.6254e+07 meV^4
highest phonon energy on mesh: 63.30 meV
T0: 159.9 K
classical limit 9R: 74.830 J/(mol K)
300 K: full 57.846, leading 53.581, error bound 5.139 J/(mol K)
400 K: full 64.336, leading 62.877, error bound 1.626 J/(mol K)
600 K: full 69.823, leading 69.518, error bound 0.321 J/(mol K)
800 K: full 71.941, leading 71.842, error bound 0.102 J/(mol K)
1000 K: full 72.959, leading 72.918, error bound 0.042 J/(mol K)
second crystal springs HfO, OO, HfHf: 5.435, 2.50, 1.00 eV/angstrom^2
second crystal highest phonon energy: 68.17 meV
100 K: second minus first crystal: 0.2363 J/(mol K)
300 K: second minus first crystal: 0.1633 J/(mol K)
800 K: second minus first crystal: 0.0053 J/(mol K)
leading quantum reduction at 800 K: 2.988 J/(mol K)
same, relative to 9R: 3.99 %
molar volume: 19.97 cm^3/mol
leading C at 800 K by volume: 3.597 J/(cm^3 K)
film thickness: 10.2 nm
film C at 800 K by area: 3.669 uJ/(cm^2 K)
Neglected effects at 800 K:
full harmonic minus leading: 0.099 J/(mol K)
effective charges Hf, O: 5.0, -2.5 e
electronic permittivity: 5.0 (relative)
dipole forces, change of next term: 0.014 J/(mol K)
volume expansion coefficient: 1.8e-05 1/K
bulk modulus: 200 GPa
Cp - Cv: 1.035 J/(mol K)
Grueneisen parameter: 1.00 (no unit)
trace change by expansion from 300 K: -1.80 %
quartic coefficient for O: 10.0 eV/angstrom^4
quartic change of C: -1.179 J/(mol K)
trace change by film surfaces: -1.19 %
```
